# Voigt line widths by numerical convolution and the Olivero–Longbothum formula: a numerical check

```python
"""Voigt full width at half maximum (FWHM) from numerical convolution, and the
largest relative error of the Olivero-Longbothum formula
    f_OL = 0.5346 f_L + sqrt(0.2166 f_L^2 + f_G^2).
fg, fl : FWHM of the Gaussian and Lorentzian factors; fv : FWHM of the Voigt line
sigma  : Gaussian standard deviation; gamma : Lorentzian half width
t      : Lorentzian share fl/(fl+fg), which runs from 0 to 1
The example is a copper-film (111) diffraction line; angles are in degrees 2theta.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn, voigt_profile

A, B = 0.5346, 0.2166
FWHM_PER_SIGMA = 2 * np.sqrt(2 * np.log(2))


def gaussian(x, sigma):
    return np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def lorentzian(x, gamma):
    return gamma / np.pi / (x**2 + gamma**2)


def smear(profile, x, sigma, per_sigma=6):
    """Trapezoidal convolution of a Gaussian with a profile that varies
    little over one step; a much narrower profile gives large errors."""
    h = sigma / per_sigma
    u = h * np.arange(-9 * per_sigma, 9 * per_sigma + 1)
    return h * np.sum(gaussian(u, sigma) * profile(x - u))


def direct_rule(x, fg, fl, per_sigma=6):
    return smear(lambda y: lorentzian(y, fl / 2), x,
                 fg / FWHM_PER_SIGMA, per_sigma)


def sinh_rule(x, fg, fl, h=0.05):
    """Convolution with the Lorentzian variable written as gamma*sinh(q)."""
    sigma, gamma = fg / FWHM_PER_SIGMA, fl / 2
    n = int(np.ceil(np.arcsinh((abs(x) + 9 * sigma) / gamma) / h))
    q = h * np.arange(-n, n + 1)
    return h / np.pi * np.sum(gaussian(x - gamma * np.sinh(q), sigma) / np.cosh(q))


def voigt(x, fg, fl):
    return direct_rule(x, fg, fl) if fl >= fg else sinh_rule(x, fg, fl)


def faddeeva_voigt(x, fg, fl):
    return voigt_profile(x, fg / FWHM_PER_SIGMA, fl / 2)


def width(fg, fl, line=voigt):
    half = line(0.0, fg, fl) / 2
    return 2 * brentq(lambda x: line(x, fg, fl) - half, 0, fg + fl,
                      xtol=1e-15, rtol=1e-14)


def ol_width(fg, fl):
    return A * fl + np.sqrt(B * fl**2 + fg**2)


def ol_lorentzian(fv, fg):
    """Lorentzian width that makes the approximate formula return fv."""
    d = fv**2 - fg**2
    return d / (A * fv + np.sqrt(A**2 * fv**2 - (A**2 - B) * d))


def error(t, line=voigt):
    return ol_width(1 - t, t) / width(1 - t, t, line) - 1


# Convolution rules against adaptive quadrature, each other and Faddeeva values
for fg, fl in ((1.0, 0.3), (1.0, 1.0), (0.4, 1.0)):
    s = fg / FWHM_PER_SIGMA
    for x in (0.0, 0.7):
        ref = quad(lambda u: gaussian(u, s) * lorentzian(x - u, fl / 2),
                   -10 * s, 10 * s, points=[0.0, x], epsabs=1e-12,
                   epsrel=1e-11, limit=300)[0]
        assert abs(voigt(x, fg, fl) / ref - 1) < 1e-9
for x in (0.0, 0.4, 1.1):
    assert abs(direct_rule(x, 1, 1) / sinh_rule(x, 1, 1) - 1) < 1e-12
    assert abs(sinh_rule(x, 1, .01) / sinh_rule(x, 1, .01, 0.025) - 1) < 1e-12
rule_gap = max(abs(width(1, r) / width(1, r, faddeeva_voigt) - 1)
               for r in np.logspace(-4, 4, 41))
assert rule_gap < 1e-11
assert abs(width(3.0, 2.1) / (3 * width(1.0, 0.7)) - 1) < 1e-12

# Pole formula for the central error of the direct trapezoidal rule
pole_rows = []
for fl, per_sigma in ((1.0, 1), (0.01, 6)):
    s, g = 1 / FWHM_PER_SIGMA, fl / 2
    exact = faddeeva_voigt(0.0, 1, fl)
    found = direct_rule(0.0, 1, fl, per_sigma) - exact
    g_at_pole = np.exp(g**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))
    predicted = 2 * g_at_pole / np.expm1(2 * np.pi * g * per_sigma / s)
    assert abs(found / predicted - 1) < 1e-4
    pole_rows.append((fl, per_sigma, 100 * found / exact))

# Limiting widths: tolerances cover the next order of each expansion
x0 = np.sqrt(np.log(2))
c_gauss = (4 * x0 * dawsn(x0) - 1) / (np.sqrt(np.pi) * x0)
c_lorentz = 3 / (4 * np.log(2))
assert abs((width(1, 1e-4) - 1) / 1e-4 - c_gauss) < 1e-4
assert abs((width(1e-2, 1) - 1) / 1e-4 - c_lorentz) < 2e-3

# Scan of all ratios, refinement of turning points, and independent scan
t_grid = np.linspace(0, 1, 801)
end_error = A + np.sqrt(B) - 1
e_grid = np.array([0.0] + [error(t) for t in t_grid[1:-1]] + [end_error])
turns = []
for k in range(1, len(t_grid) - 1):
    if (e_grid[k] - e_grid[k - 1]) * (e_grid[k + 1] - e_grid[k]) < 0:
        sign = 1 if e_grid[k] > e_grid[k - 1] else -1
        opt = minimize_scalar(lambda t: -sign * error(t), method="bounded",
                              bounds=(t_grid[k - 1], t_grid[k + 1]),
                              options={"xatol": 1e-8})
        turns.append((opt.x, error(opt.x)))
t_max, e_max = max(turns + [(1.0, end_error)], key=lambda p: abs(p[1]))
other_max = max(abs(error((k + 0.5) / 2000, faddeeva_voigt)) for k in range(2000))
assert abs(other_max - abs(e_max)) < 1e-8
assert other_max <= abs(e_max) + 1e-10
for r in np.logspace(-6, 6, 121):
    assert abs(ol_width(1, r) / width(1, r) - 1) <= abs(e_max) + 1e-10

# Error of the Lorentzian width recovered from an exact Voigt width
inverse_error = np.array([ol_lorentzian(width(1 - t, t), 1 - t) / t - 1
                          for t in t_grid[1:-1]])
k_inv = np.argmax(abs(inverse_error))
inverse_limit = c_gauss / A - 1
assert abs(ol_lorentzian(width(1, 1e-4), 1) / 1e-4 - 1 - inverse_limit) < 3e-4
for r in (0.02, 1.0, 30.0):
    assert abs(ol_lorentzian(ol_width(1, r), 1) / r - 1) < 1e-10

# Exponentially distributed column lengths (mean 1) give a Lorentzian line
mean_l = quad(lambda l: l * np.exp(-l), 0, 60)[0]
mean_l2 = quad(lambda l: l**2 * np.exp(-l), 0, 60)[0]
lv_unit = mean_l2 / mean_l
half_s = 1 / (np.pi * lv_unit)
for s in (0.5 * half_s, half_s, 3 * half_s):
    intensity = quad(lambda l: np.exp(-l) * (np.sin(np.pi * s * l)
                     / (np.pi * s))**2, 0, 60, limit=300)[0]
    assert abs(intensity / mean_l2 - 1 / (1 + (s / half_s)**2)) < 1e-8

# Copper-film example: rough typical inputs, so the computed 2theta is not a
# reference peak position (it can be off by a few tenths of a degree).
# The instrument width is taken to exclude the source spectrum; the K-alpha2 and
# source-width rows below hold only under that assumption.
wavelength, lattice, column, instrument = 0.154, 0.36, 20.0, 0.10
spacing = lattice / np.sqrt(3)
theta = np.arcsin(wavelength / (2 * spacing))
size_width = np.degrees(2 * wavelength / (np.pi * column * np.cos(theta)))
line_width = width(instrument, size_width)
approx_width = ol_width(instrument, size_width)


def apparent_column(fv):
    fl = np.radians(ol_lorentzian(fv, instrument))
    return 2 * wavelength / (np.pi * fl * np.cos(theta))


def general_width(line):
    """FWHM of a single-peaked line that need not be symmetric."""
    peak = minimize_scalar(lambda x: -line(x), bounds=(-0.15, 0.15),
                           method="bounded", options={"xatol": 1e-9}).x
    half = line(peak) / 2
    return (brentq(lambda x: line(x) - half, peak, peak + 1)
            - brentq(lambda x: line(x) - half, peak - 1, peak))


def base_line(x):
    return voigt(x, instrument, size_width)


assert abs(general_width(base_line) / line_width - 1) < 1e-8
split, natural, strain, window = 0.0025, 3e-4, 1e-3, 2.0
shift = np.degrees(2 * np.arcsin(wavelength * (1 + split) / (2 * spacing))
                   - 2 * theta)
assert abs(shift / np.degrees(2 * np.tan(theta) * split) - 1) < 0.01
strain_shift = np.degrees(2 * np.arcsin(wavelength / (2 * spacing * (1 + strain)))
                          - 2 * theta)
assert abs(strain_shift / np.degrees(-2 * np.tan(theta) * strain) - 1) < 0.01
natural_width = np.degrees(2 * np.tan(theta) * natural)
strain_width = FWHM_PER_SIGMA * np.degrees(2 * np.tan(theta) * strain)
equal_scale = np.degrees(wavelength / (column * np.cos(theta)))
tail = base_line(window)
altered = {
    "K-alpha2 partner": general_width(
        lambda x: base_line(x) + 0.5 * base_line(x - shift)),
    "source natural width": width(instrument, size_width + natural_width),
    "rms microstrain": width(np.hypot(instrument, strain_width), size_width),
    "equal columns": general_width(lambda x: smear(
        lambda y: np.sinc(y / equal_scale)**2, x, instrument / FWHM_PER_SIGMA)),
    "background from tails": general_width(lambda x: base_line(x) - tail),
}

print(f"Largest width gap, convolution vs Faddeeva: {rule_gap:.1e} (relative)")
for fl, per_sigma, err in pole_rows:
    print(f"Direct rule, fL/fG={fl:g}, step=sigma/{per_sigma}: "
          f"peak-height error {err:.4g} %")
print(f"Gaussian-end slope c: {c_gauss:.6f} (formula {A})")
print(f"Lorentzian-end coefficient: {c_lorentz:.6f} "
      f"(formula {1 / (2 * np.sqrt(B)):.6f})")
print("fG/fL, fV/fL convolution, fV/fL formula, error in %:")
for r in (0.1, 0.3, 0.5, 1.0, 2.0, 5.0, 10.0):
    exact, approx = width(r, 1), ol_width(r, 1)
    print(f"  {r:4.1f}  {exact:.7f}  {approx:.7f}  {100*(approx/exact-1):+.5f}")
print(f"Number of interior turning points of the error: {len(turns)}")
for t, e in turns:
    print(f"  t={t:.5f}, fG/fL={(1-t)/t:.5f}, error={100*e:+.6f} %")
print(f"Error at pure Lorentzian end: {100*end_error:+.6f} %")
print(f"MAXIMUM |relative error|: {100*abs(e_max):.6f} % "
      f"at fG/fL={(1-t_max)/t_max:.5f}")
print(f"Same maximum from Faddeeva scan: {100*other_max:.6f} %")
print(f"Largest inverted-fL error on grid: {100*inverse_error[k_inv]:+.4f} % "
      f"at t={t_grid[k_inv+1]:.5f}")
print(f"Inverted-fL error at Gaussian end: {100*inverse_limit:+.4f} %")
print(f"Wavelength {wavelength} nm, lattice parameter {lattice} nm")
print(f"(111) spacing {spacing:.4f} nm, 2theta {np.degrees(2*theta):.3f} deg")
print(f"Column length L_V {column:.1f} nm, instrument fG {instrument:.3f} deg")
print(f"Size width fL {size_width:.5f} deg, fG/fL {instrument/size_width:.4f}")
print(f"Voigt width, convolution: {line_width:.6f} deg")
print(f"Voigt width, formula: {approx_width:.6f} deg")
print(f"Width error: {100*(approx_width/line_width-1):+.5f} %")
print(f"Recovered L_V: {apparent_column(line_width):.4f} nm, error "
      f"{100*(apparent_column(line_width)/column-1):+.4f} %")
print(f"K-alpha2: wavelength offset {100*split:.2f} %, height 0.5, "
      f"shift {shift:.4f} deg")
print(f"Source relative width {100*natural:.2f} %, FWHM {natural_width:.4f} deg")
print(f"Microstrain {100*strain:.2f} % rms, FWHM {strain_width:.4f} deg")
print(f"Tail level at {window:.1f} deg: {100*tail/base_line(0.0):.3f} % of peak")
print("Neglected effect: line width, apparent L_V, change of L_V:")
for name, fv in altered.items():
    size = apparent_column(fv)
    print(f"  {name}: {fv:.4f} deg, {size:.2f} nm, {100*(size/column-1):+.1f} %")
print("OK")
```

Running it gives:

```
Largest width gap, convolution vs Faddeeva: 6.9e-15 (relative)
Direct rule, fL/fG=1, step=sigma/1: peak-height error 0.5128 %
Direct rule, fL/fG=0.01, step=sigma/6: peak-height error 361.3 %
Gaussian-end slope c: 0.532547 (formula 0.5346)
Lorentzian-end coefficient: 1.082021 (formula 1.074338)
fG/fL, fV/fL convolution, fV/fL formula, error in %:
   0.1  1.0106877  1.0106252  -0.00618
   0.3  1.0885299  1.0883147  -0.01976
   0.5  1.2178653  1.2176813  -0.01511
   1.0  1.6375954  1.6375959  +0.00003
   2.0  2.5875520  2.5880361  +0.01871
   5.0  5.5549869  5.5562133  +0.02208
  10.0  10.5438241  10.5454241  +0.01517
Number of interior turning points of the error: 2
  t=0.22488, fG/fL=3.44681, error=+0.023666 %
  t=0.76573, fG/fL=0.30594, error=-0.019773 %
Error at pure Lorentzian end: +0.000305 %
MAXIMUM |relative error|: 0.023666 % at fG/fL=3.44681
Same maximum from Faddeeva scan: 0.023666 %
Largest inverted-fL error on grid: -0.3827 % at t=0.00125
Inverted-fL error at Gaussian end: -0.3840 %
Wavelength 0.154 nm, lattice parameter 0.36 nm
(111) spacing 0.2078 nm, 2theta 43.489 deg
Column length L_V 20.0 nm, instrument fG 0.100 deg
Size width fL 0.30238 deg, fG/fL 0.3307
Voigt width, convolution: 0.334356 deg
Voigt width, formula: 0.334290 deg
Width error: -0.01963 %
Recovered L_V: 19.9953 nm, error -0.0237 %
K-alpha2: wavelength offset 0.25 %, height 0.5, shift 0.1143 deg
Source relative width 0.03 %, FWHM 0.0137 deg
Microstrain 0.10 % rms, FWHM 0.1076 deg
Tail level at 2.0 deg: 0.609 % of peak
Neglected effect: line width, apparent L_V, change of L_V:
  K-alpha2 partner: 0.3795 deg, 17.21 nm, -13.9 %
  source natural width: 0.3469 deg, 19.13 nm, -4.4 %
  rms microstrain: 0.3651 deg, 18.00 nm, -10.0 %
  equal columns: 0.4296 deg, 14.94 nm, -25.3 %
  background from tails: 0.3324 deg, 20.13 nm, +0.7 %
OK
```
